# Does raising a gate voltage raise every nodal potential?: verification in Python

```python
"""Monotone response of the finite-volume Poisson equation to a gate voltage.

Result under test: with non-negative couplings and a nodal charge that depends
only on the local potential and never increases with it, the Newton matrix is an
M-matrix (off-diagonals <= 0, inverse >= 0). A gate step dV then changes every
nodal potential by an amount between 0 and dV. Two limits are tested as well:
a mesh with a negative coupling, and the full Schrodinger-Poisson problem, whose
density is a non-local function of the potential, so that a potential can fall.

Symbols: phi potential (V), zero where the Fermi level is at midgap; lengths in
nm; charge in units of e; energies in eV measured from the Fermi level; K matrix
of dielectric couplings; response = -d(nodal charge)/d(phi); kT thermal energy.
Material and device parameters are rough values typical of thin silicon films.
The quantum cases assume hard walls at both oxide interfaces. The 4 K case keeps
the room-temperature gap of 1.12 eV; with about 1.17 eV, both gate voltages must
be 25 mV higher for the same result.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

EPS0 = const.epsilon_0 / const.e * 1e-9               # e/(V nm)
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m, eV nm^2
EPS_SI, EPS_OX = 11.7, 3.9
GAP, M_LONG, M_TRANS, M_HOLE = 1.12, 0.916, 0.19, 0.8
T_OX, T_BOX = 1.2, 10.0
KT = const.k * 300.0 / const.e
# (confinement mass, in-plane density-of-states mass, valleys)
LADDERS = [(M_LONG, M_TRANS, 2), (M_TRANS, np.sqrt(M_LONG * M_TRANS), 4)]

DU = 0.06
U2 = np.arange(0.0, 9.0, DU)**2


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2 and its derivative."""
    occ = expit(np.asarray(eta)[..., None] - U2)
    c = 4 / np.sqrt(np.pi) * DU
    return c * (occ @ U2), c * ((occ * (1 - occ)) @ U2)


def local_charge(phi, kT=KT, donors=0.0, acceptors=0.0, boltzmann=False):
    """Charge density (e/nm^3) and minus its derivative, local statistics."""
    scale = (kT / (4 * np.pi * H2M))**1.5
    n_c = 12 * np.sqrt(M_LONG * M_TRANS**2) * scale
    n_v = 2 * M_HOLE**1.5 * scale
    eta_n, eta_p = (phi - GAP / 2) / kT, (-phi - GAP / 2) / kT
    if boltzmann:
        n, dn, p, dp = np.exp(eta_n), np.exp(eta_n), np.exp(eta_p), np.exp(eta_p)
    else:
        n, dn = fermi_half(eta_n)
        p, dp = fermi_half(eta_p)
    ion = expit((phi + GAP / 2 - 0.045) / kT - np.log(4.0))
    rho = n_v * p - n_c * n + donors - acceptors * ion
    return rho, (n_v * dp + n_c * dn + acceptors * ion * (1 - ion)) / kT


def chain(points, eps):
    """Couplings of a line of nodes, cell permittivities eps."""
    g = eps / np.diff(points)
    K = np.diag(np.append(g, 0) + np.append(0, g))
    return K - np.diag(g, 1) - np.diag(g, -1)


def dual(points, weight):
    """Weighted length of the control volume of each node."""
    half = weight * np.diff(points) / 2
    return np.append(half, 0) + np.append(0, half)


def stack(film, cells):
    z = np.concatenate([np.linspace(0, T_OX, 4)[:-1],
                        np.linspace(T_OX, T_OX + film, cells + 1),
                        np.linspace(T_OX + film, T_OX + film + T_BOX, 6)[1:]])
    silicon = np.concatenate([np.zeros(3), np.ones(cells), np.zeros(5)])
    return z, EPS0 * np.where(silicon > 0, EPS_SI, EPS_OX), silicon


def newton(K, source, nodal_charge, phi):
    """Damped Newton solution of K phi - source - charge(phi) = 0."""
    charge, response = nodal_charge(phi)
    for _ in range(400):
        residual = K @ phi - source - charge
        jac = K + (np.diag(response) if response.ndim == 1 else response)
        step = np.linalg.solve(jac, -residual)
        if np.abs(step).max() < 1e-10:
            return phi + step, jac
        damp, size = 1.0, np.linalg.norm(residual)
        while True:
            trial = phi + damp * step
            charge, response = nodal_charge(trial)
            new = np.linalg.norm(K @ trial - source - charge)
            if new < (1 - 1e-4 * damp) * size or damp < 1e-6:
                break
            damp /= 2
        phi = trial
    raise RuntimeError("Newton iteration did not converge")


class Film:
    """One-dimensional cut: gate, oxide, silicon film, buried oxide, back gate."""

    def __init__(self, film, cells, kT=KT, back_bias=0.0, dos_scale=1.0):
        self.z, eps, silicon = stack(film, cells)
        full = chain(self.z, eps)
        self.K, self.gate = full[1:-1, 1:-1], -full[1:-1, 0]
        self.fixed = -full[1:-1, -1] * back_bias
        self.volume = dual(self.z, silicon)[1:-1]
        self.inner, self.front, self.back = slice(3, 2 + cells), 2, 2 + cells
        self.h, self.kT, self.dos_scale = film / cells, kT, dos_scale
        self.start = np.full(len(self.gate), 0.6)

    def subbands(self, phi):
        """Per ladder: energies, states, 2D density of states, sheet densities."""
        out, phi_film = [], phi[self.inner]
        size = len(phi_film)
        for m_z, m_d, valleys in LADDERS:
            t = H2M / (m_z * self.h**2)
            ham = np.diag(2 * t + GAP / 2 - phi_film)
            ham -= t * (np.eye(size, k=1) + np.eye(size, k=-1))
            energy, psi = np.linalg.eigh(ham)
            dos = self.dos_scale * valleys * m_d / (2 * np.pi * H2M)
            sheet = dos * self.kT * np.logaddexp(0, -energy / self.kT)
            out.append((energy, psi, dos, sheet))
        return out

    def local(self, phi, boltzmann=False):
        rho, resp = local_charge(phi, self.kT, boltzmann=boltzmann)
        return self.volume * rho, self.volume * resp

    def quantum(self, phi):
        charge, resp = np.zeros(len(phi)), np.zeros((len(phi), len(phi)))
        for energy, psi, dos, sheet in self.subbands(phi):
            charge[self.inner] -= psi**2 @ sheet
            gap = energy[:, None] - energy[None, :]
            np.fill_diagonal(gap, 1.0)
            M = -(sheet[:, None] - sheet[None, :]) / gap
            np.fill_diagonal(M, dos * expit(-energy / self.kT))
            pair = (psi[:, :, None] * psi[:, None, :]).reshape(len(psi), -1)
            resp[self.inner, self.inner] += (pair * M.ravel()) @ pair.T
        return charge, resp

    def frozen(self, phi_old):
        """Local charge law with the wavefunctions of phi_old held fixed."""
        bands = self.subbands(phi_old)

        def law(phi):
            charge, resp = np.zeros(len(phi)), np.zeros(len(phi))
            shift = (phi - phi_old)[self.inner][:, None]
            for energy, psi, dos, _ in bands:
                x = (shift - energy) / self.kT
                charge[self.inner] -= (dos * self.kT * np.logaddexp(0, x) * psi**2).sum(1)
                resp[self.inner] += (dos * expit(x) * psi**2).sum(1)
            return charge, resp
        return law

    def solve(self, voltage, law, start=None):
        start = self.start if start is None else start
        return newton(self.K, self.gate * voltage + self.fixed, law, start)

    def sensitivity(self, voltage, phi, jac):
        """d(phi)/d(gate voltage), tested against two full solutions.

        Also returns the mean over the lowest subband, tested against the
        change of that subband's sheet density, and its edge occupation."""
        sens = np.linalg.solve(jac, self.gate)
        up = self.solve(voltage + 1e-3, self.quantum, phi)[0]
        down = self.solve(voltage - 1e-3, self.quantum, phi)[0]
        assert np.abs((up - down) / 2e-3 - sens).max() < 1e-3
        energy, psi, dos, _ = self.subbands(phi)[0]
        mean = psi[:, 0]**2 @ sens[self.inner]
        occupation = expit(-energy[0] / self.kT)
        dn1 = (self.subbands(up)[0][3][0] - self.subbands(down)[0][3][0]) / 2e-3
        assert abs(dos * occupation * mean / dn1 - 1) < 5e-3
        return sens, mean, occupation


def exchange_potential(density):
    """Size of the local exchange potential (eV), two equivalent valleys."""
    return (3 * density / (2 * np.pi))**(1 / 3) / (4 * np.pi * EPS0 * EPS_SI)


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


# --- carrier statistics -------------------------------------------------------
for eta in (-3.0, 2.0, 8.0):
    ref = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 60, limit=200)[0]
    assert abs(fermi_half(eta)[0] / (2 / np.sqrt(np.pi) * ref) - 1) < 1e-7
scan = np.linspace(-0.8, 0.9, 81)
plus = local_charge(scan + 1e-5, acceptors=1e-4)[0]
minus = local_charge(scan - 1e-5, acceptors=1e-4)[0]
slope = local_charge(scan, acceptors=1e-4)[1]
assert slope.min() > 0
assert np.abs(-(plus - minus) / 2e-5 - slope).max() < 1e-6 * slope.max()

# --- two-dimensional transistor section, equilibrium --------------------------
x = np.linspace(0, 40, 41)
z, eps, silicon = stack(3.0, 10)
wx, one = dual(x, np.ones(40)), np.ones(40)
K2 = np.kron(np.diag(wx), chain(z, eps)) + np.kron(chain(x, one), np.diag(dual(z, eps)))
volume2 = np.outer(wx, dual(z, silicon)).ravel()
ends = np.where((x < 9.5) | (x > 30.5), 1.0, 0.0)
ends[[10, 30]] = 0.5
ends = np.repeat(ends, len(z))
ix, iz = np.repeat(np.arange(len(x)), len(z)), np.tile(np.arange(len(z)), len(x))
is_gate = (iz == 0) & (ix >= 10) & (ix <= 30)
free = ~is_gate & (iz != len(z) - 1)
Kf = K2[np.ix_(free, free)]
gate2 = -K2[np.ix_(free, is_gate)].sum(1)
vol_f, ends_f = volume2[free], ends[free]


def charge2(phi):
    rho, resp = local_charge(phi, donors=0.1 * ends_f, acceptors=1e-4 * (1 - ends_f))
    return vol_f * rho, vol_f * resp


V2, DV = 0.5, 0.1
phi_a, jac_a = newton(Kf, gate2 * V2, charge2, np.full(free.sum(), 0.6))
phi_b, _ = newton(Kf, gate2 * (V2 + DV), charge2, phi_a)
delta2 = phi_b - phi_a
off = jac_a - np.diag(np.diag(jac_a))
inverse = np.linalg.inv(jac_a)
assert off.max() <= 0 and jac_a.sum(1).min() > -1e-12
assert inverse.min() > -1e-14 * inverse.max()        # rounding only
assert delta2.min() > -1e-10 and delta2.max() < DV   # Newton accuracy
sens2 = np.linalg.solve(jac_a, gate2)
up2 = newton(Kf, gate2 * (V2 + 1e-3), charge2, phi_a)[0]
down2 = newton(Kf, gate2 * (V2 - 1e-3), charge2, phi_a)[0]
assert np.abs((up2 - down2) / 2e-3 - sens2).max() < 1e-3
node, weight = np.polynomial.legendre.leggauss(20)
mean_resp = sum(w / 2 * charge2(phi_a + (s + 1) / 2 * delta2)[1]
                for s, w in zip(node, weight))
assert np.abs(np.linalg.solve(Kf + np.diag(mean_resp), gate2 * DV) - delta2).max() < 1e-7
middle = np.flatnonzero((ix[free] == 20) & (iz[free] == 8))[0]

# --- anchoring: no contact and no carriers gives a singular matrix ------------
bare = chain(z, eps)
carriers = np.diag(dual(z, silicon) * local_charge(np.full(len(z), 0.6))[1])
assert abs(np.linalg.eigvalsh(bare)[0]) < 1e-12
assert np.linalg.eigvalsh(bare + carriers)[0] > 1e-6


# --- a mesh with a negative coupling ------------------------------------------
def half_coupling(p, q, apex):
    """Signed box face over edge length, from the circumcentre of a triangle."""
    centre = np.linalg.solve(2 * np.array([q - p, apex - p]),
                             [q @ q - p @ p, apex @ apex - p @ p])
    edge = q - p
    normal = np.array([-edge[1], edge[0]]) / np.linalg.norm(edge)
    normal *= np.sign(normal @ (apex - p))
    return (centre - (p + q) / 2) @ normal / np.linalg.norm(edge)


a, b = 2.0, 1.0
A, B, C, D = map(np.array, ([-a, 0.0], [a, 0.0], [0.0, b], [0.0, -b]))
long_edge = half_coupling(A, B, C) + half_coupling(A, B, D)
sides = half_coupling(A, C, B) + half_coupling(A, D, B)
bad_factor = long_edge / (long_edge + sides)
assert long_edge < 0 and abs(bad_factor - (b**2 - a**2) / (a**2 + b**2)) < 1e-12

# --- 300 K, 3 nm film: local statistics ---------------------------------------
V1 = 1.0
cut = Film(3.0, 30)
loc_a, _ = cut.solve(V1, cut.local)
loc_b, _ = cut.solve(V1 + DV, cut.local, loc_a)
d_loc = loc_b - loc_a
assert d_loc.min() > 0 and d_loc.max() < DV
n_loc = -cut.local(loc_a)[0].sum()
bol, _ = cut.solve(V1, lambda p: cut.local(p, True), loc_a)
n_bol = -cut.local(bol, True)[0].sum()

# --- 300 K, 3 nm film: full Schrodinger-Poisson -------------------------------
sp_a, jac_sp = cut.solve(V1, cut.quantum)
sp_b, _ = cut.solve(V1 + DV, cut.quantum, sp_a)
d_sp = sp_b - sp_a
assert np.linalg.eigvalsh(jac_sp)[0] > 0
worst_off = (jac_sp - np.diag(np.diag(jac_sp))).max()
assert worst_off > 1e-6                               # not an M-matrix
phi_pc, outer = loc_a, 0
for outer in range(1, 101):                           # independent iteration
    new_phi, _ = cut.solve(V1, cut.frozen(phi_pc), phi_pc)
    change = np.abs(new_phi - phi_pc).max()
    phi_pc = new_phi
    if change < 1e-8:
        break
assert np.abs(phi_pc - sp_a).max() < 1e-6
frozen_resp = cut.frozen(sp_a)(sp_a)[1]
assert np.abs(cut.quantum(sp_a)[1].sum(1) - frozen_resp).max() < 1e-9
assert np.linalg.solve(cut.K + np.diag(frozen_resp), cut.gate).min() > 0
sens_sp, mean_sp, occ_sp = cut.sensitivity(V1, sp_a, jac_sp)
fine = Film(3.0, 60)
fine_a, _ = fine.solve(V1, fine.quantum)
fine_b, _ = fine.solve(V1 + DV, fine.quantum, fine_a)
assert abs((fine_b - fine_a)[fine.back] - d_sp[cut.back]) < 5e-4
level = cut.subbands(sp_a)[0][0][0]
n_sp = -cut.quantum(sp_a)[0].sum()

# --- 4 K, 8 nm film, back gate near flat band: a potential falls --------------
KT_COLD, T_COLD, V_BACK, V3, DV3 = const.k * 4.0 / const.e, 8.0, 0.56, 0.59, 0.01
cold = Film(T_COLD, 40, KT_COLD, V_BACK)
cold_a, jac_cold = cold.solve(V3, cold.quantum)
cold_b, _ = cold.solve(V3 + DV3, cold.quantum, cold_a)
d_cold = cold_b - cold_a
assert d_cold[cold.back] < -1e-4                      # the potential falls
sens_cold, mean_cold, occ_cold = cold.sensitivity(V3, cold_a, jac_cold)
assert sens_cold[cold.back] < 0 < mean_cold
resp_cold = cold.frozen(cold_a)(cold_a)[1]
sens_frozen = np.linalg.solve(cold.K + np.diag(resp_cold), cold.gate)
assert sens_frozen.min() > 0                          # local law: no fall
fine_cold = Film(T_COLD, 80, KT_COLD, V_BACK)
fc_a, _ = fine_cold.solve(V3, fine_cold.quantum)
fc_b, _ = fine_cold.solve(V3 + DV3, fine_cold.quantum, fc_a)
assert abs((fc_b - fc_a)[fine_cold.back] - d_cold[cold.back]) < 5e-5
# cause: with a quarter of the density of states the back rises instead
light = Film(T_COLD, 40, KT_COLD, V_BACK, dos_scale=0.25)
sens_light = np.linalg.solve(light.solve(V3, light.quantum)[1], light.gate)
assert sens_light[light.back] > 0
n_cold = -cold.quantum(cold_a)[0].sum()
dos = cold.subbands(cold_a)[0][2]


# mean-to-back drop of one added electron per area in a rigid lowest state
def behind(s):
    return quad(lambda u: 2 * np.sin(np.pi * u)**2, s, 1)[0]


shape = 1 / 6 - 5 / (8 * np.pi**2)
lift = quad(lambda s: 2 * np.sin(np.pi * s)**2 * quad(behind, s, 1)[0], 0, 1)[0]
assert abs(lift - shape) < 1e-8
rigid_cold = shape * T_COLD / (EPS0 * EPS_SI)
rigid_warm = shape * 3.0 / (EPS0 * EPS_SI)
fill_cold, fill_warm = 1 / (dos * occ_cold), 1 / (dos * occ_sp)

# --- size of neglected effects ------------------------------------------------
ox_field = (V1 - sp_a[cut.front]) / T_OX * 10         # MV/cm
barrier = np.linspace(GAP / 2 + 3.1 - V1, GAP / 2 + 3.1 - sp_a[cut.front], 201) - level
transmission = np.exp(-2 * T_OX * np.sqrt(0.5 * barrier / H2M).mean())
bounce = const.hbar * np.pi / (2 * M_LONG * const.m_e * (3e-9)**2)
leak = const.e * n_sp * 1e14 * bounce * transmission  # A/cm^2
fermi_drop = leak * (20e-7)**2 / (8 * 200.0 * const.e * n_sp * 1e14)
x_warm = exchange_potential(-cut.quantum(sp_a)[0].min() / cut.h)
x_cold = exchange_potential(-cold.quantum(cold_a)[0].min() / cold.h)
hot = Film(3.0, 30, const.k * 398.15 / const.e)
sens_hot = np.linalg.solve(hot.solve(V1, hot.quantum)[1], hot.gate)

print("Inputs (rough typical values)")
show("gate oxide thickness", T_OX, "nm", ".1f")
show("buried oxide thickness", T_BOX, "nm", ".1f")
show("thermal energy at 300 K", KT * 1e3, "meV", ".2f")
print("2D section, 3 nm film, 300 K, gate 0.5 -> 0.6 V, local statistics")
show("free nodes", free.sum(), "", "d")
show("largest off-diagonal of Newton matrix", off.max(), "e/(V nm)", ".1e")
show("smallest row sum of Newton matrix", jac_a.sum(1).min(), "e/(V nm)", ".1e")
show("smallest / largest entry of inverse", inverse.min() / inverse.max(), "", ".2e")
show("smallest nodal change", delta2.min() * 1e3, "mV", ".3e")
show("largest nodal change", delta2.max() * 1e3, "mV", ".2f")
show("change in mid-channel, mid-film", delta2[middle] * 1e3, "mV", ".2f")
print("Rhombus cut along its long diagonal (half-diagonals 2 and 1)")
show("coupling across long diagonal / permittivity", long_edge, "", ".3f")
show("free-corner potential per volt on gate", bad_factor, "V/V", ".3f")
print("1D cut, 3 nm film, 300 K, back gate 0 V, gate 1.0 -> 1.1 V")
show("local: front change", d_loc[cut.front] * 1e3, "mV", ".2f")
show("local: back change", d_loc[cut.back] * 1e3, "mV", ".2f")
show("quantum: front change", d_sp[cut.front] * 1e3, "mV", ".2f")
show("quantum: back change", d_sp[cut.back] * 1e3, "mV", ".2f")
show("quantum: sensitivity at the oxide node next to the back gate", sens_sp.min(), "V/V")
show("quantum: largest off-diagonal", worst_off, "e/(V nm^2)", ".2e")
show("predictor-corrector outer iterations", outer, "", "d")
show("mean-to-back drop per density, rigid state", rigid_warm, "V nm^2", ".3f")
show("subband filling cost per density", fill_warm, "V nm^2", ".3f")
print("1D cut, 8 nm film, 4 K, quantum, gate 0.59 -> 0.60 V")
show("back-gate voltage", V_BACK, "V", ".2f")
show("sheet density at 0.59 V", n_cold * 1e14, "cm^-2", ".3e")
show("front change", d_cold[cold.front] * 1e3, "mV", ".3f")
show("back change", d_cold[cold.back] * 1e3, "mV", ".3f")
show("mean sensitivity over lowest subband", mean_cold, "V/V")
show("back sensitivity", sens_cold[cold.back], "V/V")
show("back sensitivity, local predictor-corrector law", sens_frozen[cold.back], "V/V")
show("back sensitivity, quarter density of states", sens_light[light.back], "V/V")
show("mean-to-back drop per density, rigid state", rigid_cold, "V nm^2", ".3f")
show("subband filling cost per density", fill_cold, "V nm^2", ".3f")
show("exchange potential, bulk formula at peak density", x_cold * 1e3, "meV", ".1f")
show("its slope with density (lowers filling cost)", x_cold / (3 * n_cold), "V nm^2", ".2f")
print("Size of neglected effects, 3 nm film, 300 K, gate 1.0 V")
show("sheet density, Schrodinger-Poisson", n_sp * 1e14, "cm^-2", ".3e")
show("sheet density, local Fermi statistics", n_loc * 1e14, "cm^-2", ".3e")
show("sheet density, local Boltzmann statistics", n_bol * 1e14, "cm^-2", ".3e")
show("gate-oxide field", ox_field, "MV/cm", ".2f")
show("tunnelling current estimate", leak, "A/cm^2", ".1e")
show("Fermi-level drop it causes (20 nm, 200 cm2/Vs)", fermi_drop, "V", ".1e")
show("exchange potential, bulk formula at peak density", x_warm * 1e3, "meV", ".0f")
show("back sensitivity at 398 K", sens_hot[hot.back], "V/V")
print("finished without a failed check")
```

Output:

```
Inputs (rough typical values)
gate oxide thickness: 1.2 nm
buried oxide thickness: 10.0 nm
thermal energy at 300 K: 25.85 meV
2D section, 3 nm film, 300 K, gate 0.5 -> 0.6 V, local statistics
free nodes: 717 
largest off-diagonal of Newton matrix: 0.0e+00 e/(V nm)
smallest row sum of Newton matrix: -6.9e-18 e/(V nm)
smallest / largest entry of inverse: 9.62e-12 
smallest nodal change: 1.585e-03 mV
largest nodal change: 85.36 mV
change in mid-channel, mid-film: 44.08 mV
Rhombus cut along its long diagonal (half-diagonals 2 and 1)
coupling across long diagonal / permittivity: -0.750 
free-corner potential per volt on gate: -0.600 V/V
1D cut, 3 nm film, 300 K, back gate 0 V, gate 1.0 -> 1.1 V
local: front change: 16.75 mV
local: back change: 3.46 mV
quantum: front change: 29.77 mV
quantum: back change: 6.31 mV
quantum: sensitivity at the oxide node next to the back gate: 0.0140 V/V
quantum: largest off-diagonal: 5.51e-03 e/(V nm^2)
predictor-corrector outer iterations: 7 
mean-to-back drop per density, rigid state: 0.479 V nm^2
subband filling cost per density: 1.022 V nm^2
1D cut, 8 nm film, 4 K, quantum, gate 0.59 -> 0.60 V
back-gate voltage: 0.56 V
sheet density at 0.59 V: 2.100e+11 cm^-2
front change: 4.544 mV
back change: -0.324 mV
mean sensitivity over lowest subband: 0.0627 V/V
back sensitivity: -0.0352 V/V
back sensitivity, local predictor-corrector law: 0.0127 V/V
back sensitivity, quarter density of states: 0.0999 V/V
mean-to-back drop per density, rigid state: 1.279 V nm^2
subband filling cost per density: 0.644 V nm^2
exchange potential, bulk formula at peak density: 7.8 meV
its slope with density (lowers filling cost): 1.23 V nm^2
Size of neglected effects, 3 nm film, 300 K, gate 1.0 V
sheet density, Schrodinger-Poisson: 3.994e+12 cm^-2
sheet density, local Fermi statistics: 5.750e+12 cm^-2
sheet density, local Boltzmann statistics: 6.046e+12 cm^-2
gate-oxide field: 2.42 MV/cm
tunnelling current estimate: 6.5e+00 A/cm^2
Fermi-level drop it causes (20 nm, 200 cm2/Vs): 2.5e-08 V
exchange potential, bulk formula at peak density: 29 meV
back sensitivity at 398 K: 0.0831 V/V
finished without a failed check
```
